# Random Doping That Maximizes Active Donors When Close Neighbours Deactivate: test program

```python
# Result under test: donors placed at random on a fraction x of silicon sites,
# each inactive if any of its z nearest sites holds another donor, have the
# active density N x (1-x)^z, largest at x = 1/(z+1); here z = 16.
# N: sites per volume; a: cubic lattice constant; mu: chemical potential.
# Atomic units are used for the electron gas, cm^-3 and nm for the output.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, logit

rng = np.random.default_rng(12345)
BASIS = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0],
                  [1, 1, 1], [1, 3, 3], [3, 1, 3], [3, 3, 1]])  # units a/4


def neighbour_table(cells, reach_squared):
    """Periodic diamond lattice: indices of sites within the given reach."""
    cell = np.indices((cells,) * 3).reshape(3, -1)
    rows = []
    for b in range(8):
        columns = []
        for c in range(8):
            for shift in itertools.product((-1, 0, 1), repeat=3):
                d = 4 * np.array(shift) + BASIS[c] - BASIS[b]
                if 0 < d @ d <= reach_squared:
                    i, j, k = (cell + np.array(shift)[:, None]) % cells
                    columns.append(c * cells**3 + (i * cells + j) * cells + k)
        rows.append(np.stack(columns, axis=1))
    return np.vstack(rows)


def active_law(x, z=16):
    return x * (1 - x)**z


def locate_peak(x, active):
    """Maximum of sampled data, using a smooth fit of the active share."""
    keep = active > 0.7 * active.max()
    fit = np.polyfit(x[keep], np.log(active[keep] / x[keep]), 2)
    fine = np.linspace(x[keep].min(), x[keep].max(), 4001)
    curve = np.log(fine) + np.polyval(fit, fine)
    best = int(np.argmax(curve))
    assert 0 < best < len(fine) - 1
    return fine[best], np.exp(curve[best])


# Random lattices: one random number per site gives the donors at every x.
grid = np.linspace(0.01, 0.30, 59)
sampled_peak = {}
for reach, z_expected in ((3, 4), (8, 16), (11, 28)):
    table = neighbour_table(24, reach)
    z = table.shape[1]
    assert z == z_expected
    if z == 16:
        table16 = table
    active = np.zeros(len(grid))
    repeats = 12
    for _ in range(repeats):
        u = rng.random(len(table))
        lowest = u[table].min(axis=1)
        active += [np.mean((u < x) & (lowest >= x)) for x in grid]
    active /= repeats
    sampled_peak[z] = locate_peak(grid, active)
    assert abs(sampled_peak[z][0] * (z + 1) - 1) < 0.04
    assert abs(sampled_peak[z][1] / active_law(1 / (z + 1), z) - 1) < 0.025
    if z == 16:
        for x_test in (0.03, 0.06, 0.12):
            measured = np.interp(x_test, grid, active)
            assert abs(measured / active_law(x_test) - 1) < 0.03

x_best = 1 / 17
peak = active_law(x_best)

# Gain and loss when one donor is added to a random empty site.
for x in (0.03, 0.10, x_best):
    gains, losses = [], []
    for _ in range(10):
        donor = rng.random(len(table16)) < x
        count = donor[table16].sum(axis=1)
        live = donor & (count == 0)
        gains.append(np.mean(count[~donor] == 0))
        losses.append(np.mean(live[table16].sum(axis=1)[~donor]))
    gain, loss = np.mean(gains), np.mean(losses)
    slope = (active_law(x + 1e-5) - active_law(x - 1e-5)) / 2e-5
    assert abs(gain - (1 - x)**16) < 0.01
    assert abs(loss - 16 * x * (1 - x)**15) < 0.01
    assert abs(gain - loss - slope) < 0.015

# Flatness of the maximum.
h = 1e-4
curvature = (np.log(active_law(x_best + h)) + np.log(active_law(x_best - h))
             - 2 * np.log(peak)) / h**2
assert abs(curvature / (-17**3 / 16) - 1) < 1e-3
low = brentq(lambda x: active_law(x) / peak - 0.95, 1e-4, x_best)
high = brentq(lambda x: active_law(x) / peak - 0.95, x_best, 0.5)

# Silicon example.
a_nm = const.value('lattice parameter of silicon') * 1e9
sites = 8 / (a_nm * 1e-7)**3
total_best, active_best = sites * x_best, sites * peak
layer_nm = 10.0
T_use, T_anneal = 300.0, 1300.0

# Electron gas in six parabolic valleys. At this filling they extend past the
# zone boundary point X, where they fail for silicon. Pseudopotential bands put
# mu near 0.28 eV at 300 K and 0.23 eV at 1300 K, which gives a vacancy factor
# of about 60-80, and a screening length near 0.34 nm at 1300 K.
bohr_nm = const.value('Bohr radius') * 1e9
hartree = const.value('Hartree energy in eV')
k_eV = const.k / const.e
m_long, m_trans, eps, valleys = 0.92, 0.19, 11.7, 6
m_dos = (m_long * m_trans**2)**(1 / 3)
m_cond = 3 / (1 / m_long + 2 / m_trans)
n_au = active_best * (bohr_nm * 1e-7)**3


def electron_density(mu, kT):
    top = max(mu, 0) + 40 * kT
    points = [mu] if 0 < mu < top else None
    integral = quad(lambda E: np.sqrt(E) * expit((mu - E) / kT),
                    0, top, points=points, limit=200)[0]
    return valleys * np.sqrt(2) * m_dos**1.5 / np.pi**2 * integral


fermi = (3 * np.pi**2 * n_au / valleys)**(2 / 3) / (2 * m_dos)
assert abs(electron_density(fermi, 1e-4) / n_au - 1) < 1e-3
mu_eV = {}
for T in (T_use, T_anneal):
    kT = k_eV * T / hartree
    mu = brentq(lambda m: electron_density(m, kT) - n_au, -0.05, 0.1)
    mu_eV[T] = mu * hartree
vacancy_factor = np.exp(2 * mu_eV[T_anneal] / (k_eV * T_anneal))

# Screened repulsion of two donor ions at the second-neighbour distance.
dn_dmu = (electron_density(mu + 1e-4, kT)
          - electron_density(mu - 1e-4, kT)) / 2e-4
q = np.sqrt(4 * np.pi * dn_dmu / eps)
r_nm = a_nm / np.sqrt(2)
r = r_nm / bohr_nm
repulsion = np.exp(-q * r) / (eps * r)
fourier = quad(lambda k: k / (k * k + q * q), 0, np.inf,
               weight='sin', wvar=r)[0] * 2 / (np.pi * eps * r)
assert abs(fourier / repulsion - 1) < 1e-4

# Lattice gas: donors within the 16-site reach share a pair energy.
# The runs are short, so the best x is uncertain by a few tenths of a
# percentage point.
cells = 12
block_size = cells**3
gas_table = neighbour_table(cells, 8)
blocks = [slice(b * block_size, (b + 1) * block_size) for b in range(8)]
for b in range(8):  # sites updated together must not interact
    assert not np.any(gas_table[blocks[b]] // block_size == b)
kT_anneal = k_eV * T_anneal


def lattice_gas(pair_energy, x_start, settle=30, samples=80):
    beta_e = pair_energy / kT_anneal
    drive = logit(x_start) + 16 * (1 - np.exp(-beta_e)) * x_start
    occ = (rng.random(8 * block_size) < x_start).astype(np.int8)
    filled = lively = pairs = 0.0
    for sweep in range(settle + samples):
        for block in blocks:
            count = occ[gas_table[block]].sum(axis=1)
            chance = expit(drive - beta_e * count)
            occ[block] = rng.random(block_size) < chance
        if sweep >= settle:
            count = occ[gas_table].sum(axis=1)
            filled += occ.mean()
            lively += np.mean((occ == 1) & (count == 0))
            pairs += np.mean(occ * count)
    return filled / samples, lively / samples, pairs / filled


# At low doping the neighbour occupation follows the Boltzmann factor.
x_low, _, near = lattice_gas(0.10, 0.02, samples=150)
assert abs(near / (16 * x_low) / np.exp(-0.10 / kT_anneal) - 1) < 0.12

gas_peak = {}
for energy in (-0.02, 0.0, 0.10):
    guess = 1 / (1 + 16 * np.exp(-energy / kT_anneal))
    runs = np.array([lattice_gas(energy, guess * s)[:2]
                     for s in np.linspace(0.4, 1.4, 9)])
    gas_peak[energy] = locate_peak(runs[:, 0], runs[:, 1])
assert abs(gas_peak[0.0][0] - x_best) < 0.003
assert abs(gas_peak[0.0][1] / peak - 1) < 0.03
assert gas_peak[-0.02][0] < gas_peak[0.0][0] < gas_peak[0.10][0]
assert gas_peak[-0.02][1] < gas_peak[0.0][1] < gas_peak[0.10][1]

bohr_donor = eps / m_cond * bohr_nm
spacing = active_best**(-1 / 3) * 1e7

print(f"lattice constant: {a_nm:.4f} nm")
print(f"first-neighbour distance: {a_nm * np.sqrt(3) / 4:.4f} nm")
print(f"second-neighbour distance: {r_nm:.4f} nm")
print(f"site density: {sites:.3e} cm^-3")
print(f"best doping fraction, formula: {100 * x_best:.3f} %")
print(f"best doping fraction, counted: {100 * sampled_peak[16][0]:.2f} %")
print(f"active sites / all sites, formula: {peak:.5f}")
print(f"active sites / all sites, counted: {sampled_peak[16][1]:.5f}")
print(f"active share of donors at best: {100 * peak / x_best:.2f} %")
print(f"1/e for comparison: {100 * np.exp(-1):.2f} %")
print(f"total donor density at best: {total_best:.3e} cm^-3")
print(f"maximum active density: {active_best:.3e} cm^-3")
print(f"maximum active density: {active_best * 1e-24:.3e} angstrom^-3")
print(f"counted gain per added donor at best: {gain:.3f}")
print(f"counted loss per added donor at best: {loss:.3f}")
print(f"curvature of ln n at best: {curvature:.1f}")
print(f"95% window, lower fraction: {100 * low:.2f} %")
print(f"95% window, upper fraction: {100 * high:.2f} %")
for name, factor in (("half", 0.5), ("twice", 2.0)):
    value = active_law(factor * x_best)
    print(f"active density at {name} best x: {sites * value:.3e} cm^-3")
    print(f"  relative to maximum: {100 * value / peak:.1f} %")
print(f"layer thickness: {layer_nm:.0f} nm")
print(f"donors per area: {total_best * layer_nm * 1e-7:.3e} cm^-2")
print(f"active per area: {active_best * layer_nm * 1e-7:.3e} cm^-2")
for z in (4, 28):
    xz = 1 / (z + 1)
    print(f"z={z}: best x {100 * xz:.2f} %, counted "
          f"{100 * sampled_peak[z][0]:.2f} %")
    print(f"z={z}: max active {sites * active_law(xz, z):.3e} cm^-3")
print(f"masses (long., trans.): {m_long}, {m_trans} electron masses")
print(f"dielectric constant: {eps}")
print(f"thermal energy at {T_use:.0f} K: {k_eV * T_use:.4f} eV")
print(f"thermal energy at {T_anneal:.0f} K: {kT_anneal:.4f} eV")
for T in (T_use, T_anneal):
    print(f"parabolic-valley mu above band edge at {T:.0f} K: {mu_eV[T]:.3f} eV")
print(f"doubly negative vacancy factor (parabolic, too high for Si): {vacancy_factor:.0f}")
print(f"parabolic-valley screening length at {T_anneal:.0f} K: {bohr_nm / q:.3f} nm")
print(f"parabolic-valley repulsion, 2nd neighbours: {repulsion * hartree:.3f} eV")
for energy, (xg, ag) in gas_peak.items():
    print(f"pair energy {energy:+.2f} eV: best x {100 * xg:.1f} %, "
          f"active {sites * ag:.2e} cm^-3")
print(f"donor Bohr radius: {bohr_donor:.2f} nm")
print(f"mean spacing of active donors: {spacing:.2f} nm")
print("no test failed")
```

Printed output:

```
lattice constant: 0.5431 nm
first-neighbour distance: 0.2352 nm
second-neighbour distance: 0.3840 nm
site density: 4.994e+22 cm^-3
best doping fraction, formula: 5.882 %
best doping fraction, counted: 5.87 %
active sites / all sites, formula: 0.02230
active sites / all sites, counted: 0.02241
active share of donors at best: 37.91 %
1/e for comparison: 36.79 %
total donor density at best: 2.938e+21 cm^-3
maximum active density: 1.114e+21 cm^-3
maximum active density: 1.114e-03 angstrom^-3
counted gain per added donor at best: 0.377
counted loss per added donor at best: 0.385
curvature of ln n at best: -307.1
95% window, lower fraction: 4.23 %
95% window, upper fraction: 7.89 %
active density at half best x: 9.110e+20 cm^-3
  relative to maximum: 81.8 %
active density at twice best x: 7.931e+20 cm^-3
  relative to maximum: 71.2 %
layer thickness: 10 nm
donors per area: 2.938e+15 cm^-2
active per area: 1.114e+15 cm^-2
z=4: best x 20.00 %, counted 19.92 %
z=4: max active 4.091e+21 cm^-3
z=28: best x 3.45 %, counted 3.48 %
z=28: max active 6.447e+20 cm^-3
masses (long., trans.): 0.92, 0.19 electron masses
dielectric constant: 11.7
thermal energy at 300 K: 0.0259 eV
thermal energy at 1300 K: 0.1120 eV
parabolic-valley mu above band edge at 300 K: 0.368 eV
parabolic-valley mu above band edge at 1300 K: 0.337 eV
doubly negative vacancy factor (parabolic, too high for Si): 409
parabolic-valley screening length at 1300 K: 0.397 nm
parabolic-valley repulsion, 2nd neighbours: 0.122 eV
pair energy -0.02 eV: best x 5.4 %, active 9.74e+20 cm^-3
pair energy +0.00 eV: best x 5.9 %, active 1.11e+21 cm^-3
pair energy +0.10 eV: best x 8.4 %, active 1.96e+21 cm^-3
donor Bohr radius: 2.40 nm
mean spacing of active donors: 0.96 nm
no test failed
```
